# Ionization Integrals along Field Lines near Metal Corners and Material Interfaces

## 1. A corner that can be solved by hand

A semiconductor layer fills $-d<y<0$. Its lower face is a cathode at potential $V>0$. Metal at potential zero covers the upper face for $x<0$; for $x>0$ that face is insulating, so $\partial_y\phi=0$ there. There is no space charge, and therefore $\nabla^2\phi=0$.

Write $z=x+iy$ and $\phi=\mathrm{Re}\,w(z)$, so that $w'=\partial_x\phi-i\,\partial_y\phi$. Try

$$w'(z)=\frac{C}{\sqrt{e^{\pi z/d}-1}},\qquad C\ \text{real}.$$

- On the insulating face the root is real. Then $w'$ is real and $\partial_y\phi=0$.
- Under the metal, $e^{\pi x/d}-1<0$. Then $w'$ is imaginary and $\partial_x\phi=0$, so the potential is constant.
- On the cathode, $e^{\pi(x-id)/d}=-e^{\pi x/d}$. The quantity under the root is again negative and the potential is constant.

Far to the left $|w'|\to |C|$, which must equal the plane-capacitor field, so $|C|=V/d$. Near the corner $e^{\pi z/d}-1\approx\pi z/d$, and with $r=|z|$

$$E=|\nabla\phi|\approx k\,r^{-1/2},\qquad k=\frac{V}{\sqrt{\pi d}} .$$

The field diverges, but ionization need not. Take one coefficient $\alpha=a\,e^{-b/E}$ for both carriers; breakdown is then $\int\alpha\,ds=1$, as Section 4 shows. The insulating face is itself a field line into the corner. If the corner law is used along all of it, the substitution $u=b\sqrt r/k$, $dr=2(k/b)^2u\,du$ gives

$$\int_0^\infty a\,e^{-b\sqrt r/k}\,dr=2a\left(\frac kb\right)^2\int_0^\infty u\,e^{-u}du=2a\left(\frac kb\right)^2 .$$

At breakdown $(k/b)^2=1/(2a)$. Since $r=(k/b)^2u^2$ and $u$ is of order one, the ionization occurs at distances of order $1/a$, independent of $b$ and, as long as $d\gg1/a$, of $d$. For $a=3\times10^7\ \mathrm{cm^{-1}}$ this length is 0.33 nm. A sharp corner thus poses two separate questions: whether the integral is computed accurately, and whether a local coefficient means anything at such distances.

## 2. The corner between two materials

Now let metal fill $x<0,\ y>0$, a semiconductor of permittivity $\varepsilon_1$ fill $y<0$, and a passivation of permittivity $\varepsilon_2$ fill $x>0,\ y>0$. With the polar angle $\theta$ measured from the interface, functions that vanish on both metal faces are

$$\phi_1=K r^\lambda\sin[\lambda(\theta+\pi)],\quad -\pi<\theta<0,$$
$$\phi_2=B r^\lambda\sin[\lambda(\tfrac{\pi}{2}-\theta)],\quad 0<\theta<\tfrac{\pi}{2}.$$

At $\theta=0$ the potential and the normal flux $\varepsilon\,\partial_\theta\phi/r$ are continuous:

$$K\sin\lambda\pi=B\sin\tfrac{\lambda\pi}{2},\qquad \varepsilon_1K\cos\lambda\pi=-\varepsilon_2B\cos\tfrac{\lambda\pi}{2}.$$

The minus sign comes from differentiating $\tfrac{\pi}{2}-\theta$. Divide the second equation by the first and set $t=\tan(\lambda\pi/2)$, for which $\cot\lambda\pi=(1-t^2)/(2t)$:

$$\varepsilon_1\frac{1-t^2}{2t}=-\frac{\varepsilon_2}{t}\quad\Longrightarrow\quad \tan^2\frac{\pi\lambda}{2}=1+\frac{2\varepsilon_2}{\varepsilon_1}.$$

The singular solution is the root with $0<\lambda<1$. For $\varepsilon_2\to0$ it is $\lambda=1/2$, the case of Section 1. Equal permittivities give $\lambda=2/3$. For $\varepsilon_2\gg\varepsilon_1$, $\lambda\to1$ and the singularity fades: a passivation of high permittivity softens the corner.

In the semiconductor the two components of the gradient are

$$\partial_r\phi=K\lambda r^{\lambda-1}\sin[\lambda(\theta+\pi)],\qquad \tfrac1r\partial_\theta\phi=K\lambda r^{\lambda-1}\cos[\lambda(\theta+\pi)],$$

so $E=K\lambda r^{\lambda-1}$ in every direction. The line that reaches the corner is radial there. Its cosine vanishes, which gives

$$\theta_*=\frac{\pi}{2\lambda}-\pi .$$

For silicon carbide under oxide, with $\varepsilon_1=9.7$ and $\varepsilon_2=3.9$ relative to vacuum, $\tan^2(\pi\lambda/2)=1+7.8/9.7=1.804$. Hence $\lambda=0.5926$ and $\theta_*=-28.1^\circ$.

## 3. Error of the computed field

The finite-element potential satisfies $\int\varepsilon\nabla\phi_h\cdot\nabla v\,dA=0$ for every test function $v$ that vanishes on the electrodes. Flux continuity at the interface and zero flux through the outer boundaries are natural conditions of this form.

**Uniform mesh.** Interpolate $\phi=r^\lambda F(\theta)$ on elements of size $h$ and put $r=h\hat r$. Both the gradient and its error acquire the factor $h^{\lambda-1}$, which cancels in their ratio. The relative error therefore depends on $r/h$ and on direction, but not on $h$ alone. Refinement moves the bad region inward without improving it. This argument concerns interpolation; for the finite-element solution it was tested on the exact two-material corner field in a box reaching 1 µm to each side. With linear elements in each coordinate, the largest error at $r=1.5h$ was 13.53 % of the local field for $h=1/16$ µm and 13.51 % for $h=1/32$ µm.

**Graded mesh.** Outside the elements that touch the corner, let the element size be at most $\kappa r$. For well-shaped elements of degree $p$,

$$|\nabla(\phi-\Pi\phi)|\le C h^p|D^{p+1}\phi|\le C'(\kappa r)^p r^{\lambda-p-1}=C'\kappa^p r^{\lambda-1},$$

where $\Pi\phi$ is the interpolant. Division by $E\propto r^{\lambda-1}$ leaves a bound $C''\kappa^p$ that does not contain $r$. Grading makes the error uniform, and a smaller $\kappa$ makes it small. Since $C''$ depends on $p$, the benefit of a higher degree at fixed $\kappa$ is measured below.

The mesh used here is a tensor product whose intervals double away from the corner, from a nominal 0.01 nm to at most 2.5 µm. Each grid is then rescaled to fit its length, which makes the smallest interval 0.008 nm; the output lists the nominal value. Some of its elements are very thin, so the estimate is a guide and the error has to be measured. Between 1 and 500 nm from the corner, the largest relative field errors were 12.8 %, 2.0 % and 0.057 % for degrees 1, 2 and 4. The intervals were the same in all three cases, so the number of unknowns grew with the degree.

**Interface.** The tangential field is continuous and $\varepsilon_1E_{n1}=\varepsilon_2E_{n2}$. With $\beta$ the angle from the normal, $\tan\beta=E_t/E_n$, and therefore

$$\frac{\tan\beta_1}{\tan\beta_2}=\frac{E_{n2}}{E_{n1}}=\frac{\varepsilon_1}{\varepsilon_2}=2.487 .$$

The gradients computed on the two sides reproduce 2.487. Averaging them into one nodal value would replace $E_{n1}$ by

$$\frac{E_{n1}+E_{n2}}{2}=E_{n1}\,\frac{1+\varepsilon_1/\varepsilon_2}{2}=1.744\,E_{n1}.$$

On the semiconductor side of the interface the normal part of the field is $|\cos\lambda\pi|=0.287$ of the total and the tangential part is 0.958. Averaging multiplies the total by $\sqrt{0.958^2+(1.744\times0.287)^2}=1.08$. At the crossing point tested below, this error of 8 % in the field raises the hole coefficient by a factor of 1.60. Mesh refinement does not remove it, because the jump is real.

## 4. From the field to breakdown

Let $s$ run from the metal along $+\nabla\phi$, the direction in which electrons move; holes move the other way. Let $J_n$ and $J_p$ be the two contributions to the steady current $J=J_n+J_p$. Each ionization adds one electron and one hole:

$$J_n'=\alpha_nJ_n+\alpha_pJ_p=(\alpha_n-\alpha_p)J_n+\alpha_pJ .$$

Define $g(s)=\exp[-\int_0^s(\alpha_n-\alpha_p)ds']$. Then $(J_ng)'=\alpha_pJg$. Electrons are injected at $s=0$, where $J_n(0)=J/M_n$ defines the multiplication $M_n$. No holes enter at $s=L$, so $J_n(L)=J$. Integration gives

$$g(L)-\frac1{M_n}=\int_0^L\alpha_p g\,ds .$$

Because $g'=-(\alpha_n-\alpha_p)g$, we also have $g(L)=1-\int_0^L(\alpha_n-\alpha_p)g\,ds$. On substitution the terms in $\alpha_p$ cancel:

$$1-\frac1{M_n}=I_n=\int_0^L\alpha_n\exp\left[-\int_0^s(\alpha_n-\alpha_p)ds'\right]ds .$$

Breakdown, $M_n\to\infty$, is $I_n=1$. For $\alpha_n=\alpha_p$ it reduces to the condition used in Section 1.

**What a field error does to the voltage.** At breakdown the current sustains itself without injection. The generation rate $G=J_n'$ then obeys

$$G(s)=\alpha_n(s)\int_0^sG\,ds'+\alpha_p(s)\int_s^LG\,ds'\equiv(TG)(s).$$

$T$ has a positive kernel. While its spectral radius is below one, repeated generations form a convergent series and the multiplication is finite; breakdown is reached when the radius equals one. The radius rises if either coefficient rises, hence if the field rises anywhere on the path.

Write the field as $Vf(s)$, with $f$ the field per volt, and suppose that on a fixed path the computed $f_h$ satisfies $(1-\eta)f\le f_h\le(1+\eta)f$ with $\eta<1$. At voltage $V_b/(1+\eta)$ the computed field nowhere exceeds the true breakdown field $V_bf$, so its spectral radius is at most one. At $V_b/(1-\eta)$ it is nowhere below that field, so the radius is at least one. Therefore

$$\frac{V_b}{1+\eta}\le V_h\le\frac{V_b}{1-\eta}.$$

An error of the same relative size everywhere attains these limits. The bound covers neither a displaced path nor a wrong coefficient.

The integral at fixed voltage is more sensitive. In a uniform field, $d\ln\alpha/d\ln E=b/E$, which is between 9 and 10 in the example below. At a corner with $E=kr^{-m}$, $m=1-\lambda$ and equal coefficients, the substitution $u=br^m/k$ gives

$$\int_0^\infty\alpha\,dr=a\left(\frac kb\right)^{1/m}\Gamma\left(1+\frac1m\right)\propto V^{1/m}.$$

Here $1/m=2.45$, so 1 % more field adds about 2.5 % to the integral. With the unequal coefficients of the example, $I_n$ rises by 3.2 %.

## 5. The algorithm

1. Solve for the potential at unit voltage on the graded mesh. Without space charge, the shape of a line does not depend on $V$.
2. Trace with
$$\frac{d\mathbf x}{d\tau}=r\frac{\nabla\phi_h}{|\nabla\phi_h|},\qquad ds=r\,d\tau .$$
A bounded step in $\tau$ is a step in space proportional to the distance from the corner.
3. Evaluate the gradient in elements of the current material. If a trial point passes the interface, move it back to the interface for the evaluation. Extrapolating a polynomial out of an element 0.01 nm thick would be useless.
4. Stop at the interface and restart in the next material from the same point.
5. Start the critical line at radius $r_c$ and angle $\theta_*$, and trace outward. Inside $r_c$ use $E=E(r_c)(r/r_c)^{\lambda-1}$.
6. Store $r$, $f$ and $\phi$ against $\tau$. Scale the field by $V$ and find the root of $I_n(V)=1$.

The outward direction in step 5 matters. Lines of the corner field obey $r^\lambda\cos[\lambda(\theta+\pi)]=\text{const}$. If the start is turned by $\delta$ from $\theta_*$, the angular offset $\delta'$ at radius $r$ follows from

$$\sin\lambda\delta'=\left(\frac{r_c}{r}\right)^\lambda\sin\lambda\delta .$$

Between 1 and 100 nm the factor is $0.01^{0.593}=0.065$. Traced toward the metal, the same offset would grow by the inverse factor.

The closure in step 5 also has an error. The equation for $\lambda$ is satisfied by $2-\lambda$ too, since the tangent merely changes sign. This is the next exponent, and it changes the field by a relative amount of order $(r/d)^{2-2\lambda}$. For $r=1$ nm and $d=5$ µm that is $(2\times10^{-4})^{0.815}\approx10^{-3}$, times a coefficient that is about 0.2 in magnitude on the corner line of Section 6, so the closure error at 1 nm is about $2\times10^{-4}$.

**A test of the whole chain.** In the exact corner field with $K=180\ \mathrm{V\,\mu m^{-\lambda}}$, a line starts on the metal sidewall 50 nm above the interface. It enters the semiconductor at 119.35 nm from the corner, both as traced and from the exact line equation. From there to a depth of 0.2 µm, the traced ionization integral is 0.14806. The two current equations, solved as a boundary-value problem along the exact line, give 0.14810. This compares the path, the refraction, the field and the integral formula at once.

## 6. A contact edge on silicon carbide

The semiconductor is a 5 µm layer of 4H-SiC, covered beside the contact by 2 µm of oxide. The metal is as thick as the oxide, and the domain extends 15 µm to each side. The ionization parameters are rough typical values for fields in the basal plane: $a_n=2\times10^7$ and $a_p=3\times10^7\ \mathrm{cm^{-1}}$, $b_n=17$ and $b_p=16$ MV/cm. Such fits describe fields of a few MV/cm; within a few nanometres of the corner they are extrapolated to much higher fields.

With the oxide permittivity made negligible, the solver can be compared with the formula of Section 1. At 18 points the largest relative field error was 0.05 %. With the real oxide, the logarithmic slope of the field between 0.3 and 3 nm was $-0.4076$, against $\lambda-1=-0.4074$.

**Parallel-plane reference.** Far under the metal the coefficients are constant. With $\Delta=\alpha_n-\alpha_p$, the condition $I_n=1$ reads $\alpha_n(1-e^{-\Delta d})/\Delta=1$. Hence $e^{-\Delta d}=\alpha_p/\alpha_n$ and

$$d=\frac{\ln(\alpha_p/\alpha_n)}{\alpha_p-\alpha_n}.$$

At 1.746 MV/cm, $\alpha_p\approx3140$ and $\alpha_n\approx1180\ \mathrm{cm^{-1}}$. The right side is $0.98/1960\ \mathrm{cm}=5.0$ µm, as required. The voltage is 873 V, and a line traced 12 µm from the edge gives the same value.

**The local result at the corner.** The line into the corner breaks down at 181.3 V, or 0.21 of the plane value. Reducing $r_c$ from 1 to 0.3 nm, lowering the degree from 4 to 3, or turning the start by 0.1 rad changes this by at most 0.02 V. The discretized operator $T$ has spectral radius 1.00001 at this voltage. A field ripple of 5 % amplitude, $\sin3\tau$, moves the voltage by 0.1 %, well inside the bound; a ripple of alternating sign does not probe its limits.

Numerically the result is settled; physically it is not. Half of $I_n$ arises within 1.03 nm of the metal, about three times the length $1/a$ of Section 1. The potential there is 1.24 V, while the band gap is about 3.26 eV. An electron that started at the metal cannot yet have created a pair.

**An energy threshold.** As a crude remedy, set both coefficients to zero until the potential has risen by $1.5\times3.26=4.89$ V from the start of the line. The corner line then breaks down at 283 V, or 0.32 of the plane value. At this voltage the field 1 nm from the corner is 11.3 MV/cm, and the corner law gives the potential $Er/\lambda=1.126/0.593=1.90$ V. Since $\phi\propto r^\lambda$, the threshold is reached at $(4.89/1.90)^{1/\lambda}\approx4.9$ nm. The remedy is not a bound: holes arrive with energy gained farther out, and electrons leaving the corner remember a higher field than the local one.

Breakdown voltages of some neighbouring lines are:

| Start of line | Local | Threshold |
|---|---|---|
| corner | 181 V | 283 V |
| underside, 10 nm from edge | 278 V | 318 V |
| underside, 100 nm | 462 V | 472 V |
| underside, 1 µm | 780 V | 783 V |
| sidewall, 10 nm up | 385 V | 421 V |

For sidewall lines only the part in the semiconductor is counted. Among the lines examined, the corner line is the weakest in both models. The other lines all start at least 10 nm from the edge. In the local model the corner line is not the exact minimum: a line starting on the underside about 0.1 nm from the edge, a distance with no physical meaning, lies about 1 V lower. The two models differ by 102 V there and by 2.3 V at 1 µm, so the threshold matters greatly at the corner and hardly at all 1 µm away.

**Neglected effects.** Each change below is made alone, relative to the 283 V of the threshold model.

- Donors at $10^{15}\ \mathrm{cm^{-3}}$, taken as depleted everywhere: 260 V. This overestimates the charge far from the contact.
- Field capped at its 20 nm value, a crude stand-in for a rounded edge: 324 V. The potential that sets the threshold was left uncapped, which understates the rise.
- Coefficients for fields along the c axis: 298 V.
- Both $b$ raised by 5 %, as a warmer crystal might require: 294 V, or 4 % more. In the local model $V/b$ is the only combination that enters, so the shift would be 5 %; the threshold adds a second, fixed voltage.

Three further effects have no voltage assigned. Under the metal, 10 nm from the edge, the field is 4.4 MV/cm. For a triangular barrier of 1.5 eV and a mass of $0.4\,m_0$, the tunnelling exponent is 18 and the current density 0.8 A/cm². Image-force lowering of the barrier, neglected here, would more than double this current, and a mass of $0.33\,m_0$ along the field would raise it about six times, so leakage may limit the contact before avalanche does. This is a local density in a strip a few nanometres wide, not an average over the contact: the same formula gives about 150 times more at 5 nm from the edge and about 600 times less at 20 nm. On the sidewall, 10 nm up, the oxide carries 5.3 MV/cm, about half its rough breakdown strength. Finally, holes driven to the interface can slide along it toward the corner. Between 14 µm and 10 nm from the corner $\int\alpha_p\,ds=0.61$ on this path, with $\alpha_p$ taken at the tangential field. This is not small, and a field line that ends at the oxide omits it. The value depends strongly on the inner cutoff, being about 0.24 at 20 nm and 1.1 at 5 nm, and it stays below the hole integral on the corner line over the same range, 0.76 for the 10 nm cutoff.

**Relation to real diodes.** The layer here is undoped. If it were doped at $N=10^{16}\ \mathrm{cm^{-3}}$ and fully depleted, the plane field would differ between its two faces by $eNd/(\varepsilon_1\varepsilon_0)\approx0.93$ MV/cm, about half of the plane breakdown field found above. The charge is then no small correction, and depletion must be solved together with the potential. Real diodes also have an edge termination and a metal edge of finite radius; the cap at 20 nm alone moves the result by 15 %. The plane field of 1.75 MV/cm is low for 4H-SiC, where 2 to 3 MV/cm along the c axis is a rough guide, because basal-plane coefficients were used for a vertical field. At 1.75 MV/cm the c-axis set gives $\alpha_p\approx200\ \mathrm{cm^{-1}}$ instead of 3140. The ratio 0.32 therefore belongs to this isotropic model, and 283 V is an estimate for an ideal unterminated edge, not a device rating. The remaining figures are in the numerical output.

## Table of computed values

```
SiC depth 5.0 um, oxide 2.0 um, half width 15 um
relative permittivity: SiC 9.7, oxide 3.9
basal: a_n 2.00e+07, a_p 3.00e+07 1/cm; b_n 17.0, b_p 16.0 MV/cm
c-axis: a_n 1.80e+08, a_p 3.40e+08 1/cm; b_n 33.0, b_p 25.0 MV/cm
smallest element 0.010 nm, core radius 1.0 nm
corner exponent 0.59258, arrival angle -28.12 deg
field slope: FE -0.40761, corner solution -0.40742
uniform mesh, error at r=1.5h: h=1/16 13.53 %, h=1/32 13.51 %
graded mesh, degree 1: largest field error 12.7616 %
graded mesh, degree 2: largest field error 2.0340 %
graded mesh, degree 4: largest field error 0.0566 %
test line: wall height 50 nm, voltage scale 180 V
interface crossing: traced 119.354, exact 119.346 nm
tangent ratio: FE 2.48718, permittivities 2.48718
averaged / SiC-side normal field 1.7436
alpha_p factor caused by averaging 1.601
test ionization integral: traced 0.14806, carriers 0.14810
conformal-map check: largest field error 0.0492 %
corner line, local model: breakdown 181.26 V
  core radius 0.3 nm: 181.26 V; degree 3: 181.27 V
  start turned by 0.1 rad: 181.24 V
  kernel spectral radius at breakdown 1.00001
  5 % field ripple: 181.12 V, ratio 0.9992
  rise of I_n for 1 % more voltage 3.17 %
  half of I_n within 1.034 nm, potential 1.240 V
energy threshold 4.89 V
corner line, with threshold: breakdown 283.14 V
underside, 10 nm from edge: local 278.1 V, threshold 317.6 V
underside, 100 nm from edge: local 462.0 V, threshold 472.0 V
underside, 1000 nm from edge: local 780.4 V, threshold 782.7 V
underside, 12000 nm from edge: local 872.8 V, threshold 873.3 V
sidewall, 10 nm up, enters SiC at 23.8 nm: local 384.6 V, threshold 420.5 V
sidewall, 100 nm up, enters SiC at 233.4 nm: local 694.3 V, threshold 708.4 V
parallel plane 872.8 V, field 1.746 MV/cm
corner/plane voltage: local 0.208, threshold 0.324
threshold model, r=1 nm: field 11.257 MV/cm, potential 1.90 V
threshold model, r=10 nm: field 4.400 MV/cm, potential 7.43 V
threshold model, r=100 nm: field 1.707 MV/cm, potential 28.98 V
neglected effects, threshold model:
  donors 1e+15 cm^-3: breakdown 259.73 V
  field capped inside 20 nm: 324.46 V
  c-axis coefficients: 298.45 V; b raised 5 %: 293.97 V
  metal field 10 nm from edge 4.417 MV/cm
  barrier 1.5 eV, mass 0.4 m0: exponent 17.97, current 7.88e-01 A/cm2
  oxide field on sidewall at 10 nm 5.250 MV/cm
  sliding-hole integral, 10 nm to 14 um: 0.6081
```
